# Margin comments on the nodal face of hcp crystals

## 1. On "let the crystal have a twofold screw"

The crystal is Mg or Be in the hcp structure, described by one-electron states. The Hamiltonian $H$ is static and invariant under the space group and under time reversal $\mathcal T$.

The lattice vectors are $\mathbf a_1,\mathbf a_2$, of equal length $a$ and at 120° to each other, and $c\hat{\mathbf z}$. Put $\mathbf a_3=-\mathbf a_1-\mathbf a_2$. The origin is an inversion centre, and the two atoms of the cell sit at

$$\pm\left(\mathbf d+\tfrac c4\hat{\mathbf z}\right),\qquad \mathbf d=\tfrac13(\mathbf a_1+2\mathbf a_2).$$

The screw $S=\{C_{2z}|c/2\}$ takes $(\boldsymbol\rho,z)$ to $(-\boldsymbol\rho,z+c/2)$, where $\boldsymbol\rho$ is the in-plane position. It sends the atom at $(\mathbf d,c/4)$ to $(-\mathbf d,3c/4)$, which is the other atom shifted by $c$. It therefore exchanges the two sublattices and is a symmetry.

Translations act as $t_{\mathbf R}\psi(\mathbf r)=\psi(\mathbf r-\mathbf R)$, so a Bloch state obeys $t_{\mathbf R}\psi_{\mathbf k}=e^{-i\mathbf k\cdot\mathbf R}\psi_{\mathbf k}$. The AHL face is the plane $k_z=\pi/c$ of the Brillouin zone, with A its centre, H a corner and L the midpoint of an edge.

## 2. On "the combined operation leaves k invariant"

Define $\Theta=\mathcal TS$. It is antiunitary and commutes with $H$. Since $S^{-1}t_{\mathbf R}S=t_{C\mathbf R}$ with $C=C_{2z}$, and $\mathcal T$ commutes with translations,

$$t_{\mathbf R}\Theta\psi_{\mathbf k}=\Theta\,t_{C\mathbf R}\psi_{\mathbf k}
=\Theta\,e^{-i\mathbf k\cdot C\mathbf R}\psi_{\mathbf k}
=e^{+i\mathbf k\cdot C\mathbf R}\,\Theta\psi_{\mathbf k}.$$

The sign changes in the last step because $\Theta$ conjugates numbers. The new wave vector is $-C\mathbf k=(k_x,k_y,-k_z)$. On the face it differs from $\mathbf k$ by the reciprocal vector $(0,0,2\pi/c)$. Hence $\psi_{\mathbf k}$ and $\Theta\psi_{\mathbf k}$ belong to the same Bloch label for every in-plane $\mathbf k_\parallel$.

## 3. On "the square is −1, with or without spin"

$\mathcal T$ and $S$ commute, so $\Theta^2=\mathcal T^2S^2$. Two screws make a rotation by $2\pi$ and a translation by $c$.

| | $\mathcal T^2$ | rotation by $2\pi$ | product |
|---|---|---|---|
| without spin | $+1$ | $+1$ | $+1$ |
| spin one half | $-1$ | $-1$ | $+1$ |

In both cases $\Theta^2=t_{c\hat{\mathbf z}}$, which on a Bloch state is $e^{-ik_zc}$. On the face this equals $-1$.

## 4. On "hence the bands stick"

An antiunitary operator satisfies $\langle\Theta\alpha|\Theta\beta\rangle=\langle\beta|\alpha\rangle$. Insert $\alpha=\psi$ and $\beta=\Theta\psi$:

$$\langle\Theta\psi|\Theta^2\psi\rangle=\langle\Theta\psi|\psi\rangle .$$

With $\Theta^2=-1$ the left side is $-\langle\Theta\psi|\psi\rangle$, so the overlap vanishes. The states $\psi$ and $\Theta\psi$ are orthogonal and have the same energy and the same $\mathbf k$.

The orthogonal complement of this pair within the level is again invariant under $\Theta$, so the argument repeats until the level is exhausted. Every level on the face has even multiplicity. Without spin, the bands counted upwards in energy therefore coincide as $E_1=E_2\le E_3=E_4\le\dots$ over the whole face. Spin without spin-orbit coupling doubles each multiplicity, and a pair becomes a fourfold level.

## 5. On "one may use the double zone"

Touching alone would allow a kink. To exclude it, leave out spin, take a level that is exactly twofold, and set $k_z=\pi/c+q$ at fixed $\mathbf k_\parallel$. To first order in $q$ the energy shifts are $\hbar q$ times the eigenvalues of the velocity $v_z=(i/\hbar)[H,z]$ within the pair.

$\Theta$ leaves $H$ unchanged, changes $z$ by a constant and turns $i$ into $-i$. Thus $\Theta v_z\Theta^{-1}=-v_z$, and

$$\langle\Theta\psi|v_z\Theta\psi\rangle=-\langle\Theta\psi|\Theta v_z\psi\rangle=-\langle v_z\psi|\psi\rangle=-\langle\psi|v_z\psi\rangle .$$

The trace over the pair is zero, so the eigenvalues are $\pm v$ with $v\ge0$, and

$$E(\pi/c+q)=E_0\pm\hbar vq+O(q^2).$$

For $q<0$ the lower band has slope $+\hbar v$. For $q>0$ the upper band has slope $+\hbar v$. The lower band on $|k_z|<\pi/c$ thus continues with continuous slope into the upper band, drawn on $\pi/c<|k_z|<2\pi/c$. This is the double-zone scheme.

The joined band contains two orbital states per $\mathbf k$ of the ordinary zone. With spin it holds four electrons per cell, or two per atom.

## 6. On "spin-orbit coupling lifts the fourfold sticking"

The rule of comment 4 survives spin-orbit coupling, yet it no longer guarantees four states. The inversion $P$ supplies a partner $P\mathcal T\psi$ as well, but it is not a new one, as follows.

Let $M=PS$, which takes $z$ to $-z-c/2$ and leaves $\boldsymbol\rho$ alone. It is a mirror in an atomic plane and maps the face to itself. The product $PM$ takes $z$ to $z+c/2$, and $MP$ takes $z$ to $z-c/2$. Therefore

$$PM=t_{c\hat{\mathbf z}}MP=-MP\quad\text{on the face.}$$

Since $\mathcal T$ commutes with $M$, the operator $P\mathcal T$, which preserves every $\mathbf k$, anticommutes with $M$ there.

**Without spin.** $M^2=1$, and the eigenvalues of $M$ are $\pm1$. If $M\psi=\mu\psi$, then $MP\mathcal T\psi=-\mu P\mathcal T\psi$. The pair joins opposite mirror parities.

**With spin.** $M^2=-1$, and the eigenvalues are $\mu=\pm i$. Now

$$MP\mathcal T\psi=-P\mathcal T\mu\psi=-\mu^*P\mathcal T\psi=\mu P\mathcal T\psi .$$

Both members of the $P\mathcal T$ pair have the same mirror eigenvalue. Furthermore $S=PM$ gives $\Theta\psi=P\mathcal TM\psi=\mu^*P\mathcal T\psi$. The partner supplied by $\Theta$ is the $P\mathcal T$ partner up to a phase, so together they secure two states and not four.

## 7. On "except along A–L"

Take the line A–L along the reciprocal vector $\mathbf b_1$, defined by $\mathbf b_1\cdot\mathbf a_1=2\pi$ and $\mathbf b_1\cdot\mathbf a_2=0$. Let $N$ be the mirror through the origin with normal $\mathbf a_2$. It sends $\mathbf d$ to $\mathbf d-\mathbf a_2$ and leaves $z$ alone. Each sublattice is mapped to itself, so $N$ is a symmetry without a half translation. It fixes every $\mathbf k$ on A–L.

The spatial parts of $M$ and $N$ commute. Their spin parts are $-i\sigma_z$ and $-i\sigma_n$, with $\sigma_n$ the Pauli matrix along the normal of $N$, and these anticommute. Hence $MN=-NM$, and $N$ carries a state with $M=i$ to one with $M=-i$.

Start from $\psi$ with $M\psi=i\psi$. Because $(P\mathcal T)^2=-1$ with spin, $\psi$ and $P\mathcal T\psi$ are orthogonal, and both have $M=i$. The states $N\psi$ and $NP\mathcal T\psi$ are orthogonal to each other and have $M=-i$. All four are degenerate. The threefold rotation carries the result to the other A–L lines.

## 8. On "lifted elsewhere"

An argument that finds no protection does not yet prove a splitting. A model with the full symmetry does. Put one s-like orbital on each site, with an assumed hopping $t$ to the three neighbours in each adjacent layer. The vectors $\boldsymbol\delta_i$ are the in-plane parts of these bonds. The phases $e^{\pm ik_zc/2}$ of the layers above and below add to

$$f=2t\cos(k_zc/2)\sum_{i=1}^3e^{i\mathbf k_\parallel\cdot\boldsymbol\delta_i}.$$

Hopping within a layer gives the same energy $\varepsilon(\mathbf k_\parallel)$ on both sublattices. Add an assumed spin-orbit term $\lambda g\,\tau_z\sigma_z$, where $\tau_z=\pm1$ labels the sublattices and

$$g=2\sum_{i=1}^3\sin x_i=-8\sin\frac{x_1}2\sin\frac{x_2}2\sin\frac{x_3}2,\qquad x_i=\mathbf k_\parallel\cdot\mathbf a_i .$$

The product form uses $x_1+x_2+x_3=0$. The symmetries act on the factors as follows:

| | $g$ | $\tau_z$ | $\sigma_z$ |
|---|---|---|---|
| $\mathcal T$ | $-$ | $+$ | $-$ |
| $P$ | $-$ | $-$ | $+$ |
| $S$ | $-$ | $-$ | $+$ |
| $N$ | $-$ | $+$ | $-$ |

Each row multiplies to $+1$, and the threefold rotation changes none of the factors. Together with translations these operations generate the space group and time reversal, so the term is allowed.

The interlayer term is off-diagonal in the sublattices and anticommutes with $\tau_z\sigma_z$. Squaring the Hamiltonian measured from $\varepsilon$ gives

$$E=\varepsilon(\mathbf k_\parallel)\pm\sqrt{|f|^2+\lambda^2g^2},$$

each level twofold. On the face $f=0$, and the splitting is $2|\lambda g|$.

It vanishes when some $x_i$ is a multiple of $2\pi$. In the first zone $|\mathbf k_\parallel|\le4\pi/(3a)$, so $|x_i|\le4\pi/3$ and the condition becomes $x_i=0$. Then $\mathbf k_\parallel$ is perpendicular to a lattice vector $\mathbf a_i$, which is the direction of A–L. For $\lambda\ne0$ the fourfold level is split at every other point of the face. Symmetry therefore enforces the fourfold level on the A–L lines and nowhere else on the face. Off these lines, the joined band of comment 5 is cut by a gap in this model.

## 9. On "the structure factor vanishes, so there is no gap"

Leave out spin-orbit coupling again and expand in plane waves, with potential coefficients

$$V_{\mathbf G}=v_{\mathbf G}\cos\!\left[\mathbf G\cdot\left(\mathbf d+\tfrac c4\hat{\mathbf z}\right)\right]$$

for identical spherical atoms, where $v_{\mathbf G}$ depends on $|\mathbf G|$. For $\mathbf G=(0,0,2\pi/c)$ the cosine is $\cos(\pi/2)=0$. This removes the direct coupling of $k_z=\pm\pi/c$. Indirect routes through other plane waves remain, and they must cancel.

Keep the in-plane vectors $\mathbf k_\parallel$ and $\mathbf k_\parallel-\mathbf b_1$, each with $k_z=\pm\pi/c$. Their kinetic energies are $e_0$ and $e_1$. From $\mathbf b_1\cdot\mathbf d=2\pi/3$ the coupling block is

$$W=\begin{pmatrix}A&-B\\B&A\end{pmatrix},\qquad A=-\tfrac12v_{100},\qquad B=\tfrac{\sqrt3}2v_{101}.$$

Rows and columns are ordered $+,-$, and the indices of $v$ count $\mathbf b_1,\mathbf b_2$ and $(0,0,2\pi/c)$, where $\mathbf b_2$ is the second in-plane reciprocal vector. The two routes from $+$ to $-$ contribute $AB$ and $-BA$, so $WW^{T}=(A^2+B^2)\mathbb 1$. The square of the Hamiltonian measured from $(e_0+e_1)/2$ is then a multiple of the unit matrix, and

$$E_\pm=\frac{e_0+e_1}2\pm\sqrt{\left(\frac{e_0-e_1}2\right)^2+A^2+B^2},$$

each value twofold.

**Numerical illustration.** Consider a model hcp metal of the Mg and Be kind. All its parameters are assumed: $a=$ 3.2 Å, $c=$ 5.2 Å, $v_{100}=$ 0.4 eV and $v_{101}=$ 0.6 eV. Choose the point of the face with in-plane component 0.45 $|\mathbf b_1|$ along $\mathbf b_1$ and 0.1 $|\mathbf b_1|$ perpendicular to it.

The free-electron energies are $e_0=$ 5.552 eV and $e_1=$ 7.511 eV. The formula gives two double levels, $E_-=$ 5.405 eV and $E_+=$ 7.658 eV.

Following the lowest joined band through the face in the double zone, with the same four plane waves, gives:

| $k_zc/\pi$ | energy (eV) |
|---|---|
| 0.950 | 5.284 |
| 1 | 5.405 |
| 1.05 | 5.530 |

As a control, change the layer separation from $c/2$ to 0.45 $c$, placing the atoms at $\pm(\mathbf d+wc\hat{\mathbf z}/2)$ with $w=$ 0.45. The screw is lost, and $\mathbf G=(0,0,2\pi/c)$ acquires a coupling, for which $v_{001}=$ 0.5 eV is assumed. At the same point the lower pair splits by 127 meV and the upper pair by 163 meV. With the screw restored, both splittings return to zero.